# Plasmon speed under a gate: why the free-sheet formula fails: test program

```python
"""Gated two-dimensional plasmon speed.

Result under test: s = sqrt(e^2 n d / (eps m)) for wavelengths >> d.
n: sheet density, d: gate-to-sheet distance, eps: absolute permittivity,
m: electron mass, q: wave number, tau: momentum relaxation time,
L: gate length. SI units inside; engineering units in the output.
Device parameters are rough typical values for an AlGaN/GaN transistor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e, hbar, kB = const.e, const.hbar, const.k
density = 1e13 * 1e4
distance = 25e-9
eps_rel = 9.0
mass_ratio = 0.2
eps = eps_rel * const.epsilon_0
mass = mass_ratio * const.m_e
gate_length = 250e-9
mobility = 1500e-4
temperature = 300.0

speed = np.sqrt(e**2 * density * distance / (eps * mass))
swing = e * density * distance / eps
field = e * density / eps
assert abs(speed / 2.1e6 - 1) < 0.01


# Electrostatics: solve Poisson's equation for a sinusoidal sheet charge.
def sheet_response_numeric(q):
    """Sheet potential divided by (surface charge / eps), in metres."""
    cells = 100
    h = distance / cells
    size = cells + int(12 / (q * h))
    bands = np.empty((3, size))
    bands[0], bands[2] = -1.0, -1.0
    bands[1] = 2 + (q * h)**2
    source = np.zeros(size)
    source[cells - 1] = h
    return solve_banded((1, 1), bands, source)[cells - 1]


def sheet_response_formula(q):
    return -np.expm1(-2 * q * distance) / (2 * q)


q_mode = np.pi / (2 * gate_length)
for q_test in (q_mode, 1 / distance, 3 / distance):
    numeric = sheet_response_numeric(q_test)
    assert abs(numeric / sheet_response_formula(q_test) - 1) < 3e-4

q_long = 0.02 / distance
speed_long = np.sqrt(e**2 * density * sheet_response_numeric(q_long)
                     / (eps * mass))
assert abs(speed_long / (speed * (1 - q_long * distance / 2)) - 1) < 2e-4
factor_finite_q = np.sqrt(sheet_response_formula(q_mode) / distance)

# Resonance: diagonalize the discretized channel with scattering.
tau = mass * mobility / e
omega0 = np.pi * speed / (2 * gate_length)
omega_damped = np.sqrt(omega0**2 - 1 / (4 * tau**2))
points = 150
step = gate_length / (points + 0.5)
picosecond = 1e-12
capacitance = eps / distance
# Unknowns: relative density change, and velocity in gate lengths per ps.
difference = np.eye(points) - np.eye(points, k=-1)
acceleration = e * (e * density / capacitance) / mass / step
acceleration *= picosecond**2 / gate_length
channel = np.zeros((2 * points, 2 * points))
channel[:points, points:] = difference.T * gate_length / step
channel[points:, :points] = -difference * acceleration
channel[points:, points:] = -np.eye(points) * picosecond / tau
modes = np.linalg.eigvals(channel)
oscillating = modes[modes.imag > 1e-3]
lowest = oscillating[np.argmin(oscillating.imag)]
assert abs(lowest.imag / (omega_damped * picosecond) - 1) < 1e-3
assert abs(-lowest.real * 2 * tau / picosecond - 1) < 1e-3

# Drift: wave speeds from a numerical Jacobian of the nonlinear fluxes.
drift = 1.5e5


def fluxes(state):
    """Relative density and velocity (1e6 m/s) to their fluxes."""
    rel_density, velocity = state
    potential = e * density * rel_density / capacitance
    return np.array([rel_density * velocity,
                     velocity**2 / 2 + e * potential / mass / 1e12])


base = np.array([1.0, drift / 1e6])
delta = 1e-5
jacobian = np.column_stack([
    (fluxes(base + delta * unit) - fluxes(base - delta * unit)) / (2 * delta)
    for unit in np.eye(2)])
wave_speeds = np.sort(np.linalg.eigvals(jacobian).real) * 1e6
assert np.allclose(wave_speeds, [drift - speed, drift + speed], rtol=1e-6)

# Fermi motion: collisionless kinetic wave speed.
k_fermi = np.sqrt(2 * np.pi * density)
v_fermi = hbar * k_fermi / mass
e_fermi = mass * v_fermi**2 / 2
coupling = 2 * speed**2 / v_fermi**2
speed_cold = v_fermi * (1 + coupling) / np.sqrt(1 + 2 * coupling)


def kinetic_condition_cold(v):
    def integrand(angle):
        return (2 * np.cos(angle)**2 / np.pi
                / (v - v_fermi * np.sin(angle))**2 * speed**2)
    return quad(integrand, -np.pi / 2, np.pi / 2)[0] - 1


root_cold = brentq(kinetic_condition_cold, 1.2 * v_fermi, 3 * speed)
assert abs(root_cold / speed_cold - 1) < 1e-7
speed_expanded = np.sqrt(speed**2 + 0.75 * v_fermi**2)
assert abs(speed_expanded / root_cold - 1) < 1e-3


def kinetic_speed(temp):
    """Wave speed for a thermal Fermi gas; energies above 1.5 eV cut off."""
    thermal = kB * temp
    chemical = e_fermi + thermal * np.log(-np.expm1(-e_fermi / thermal))
    energy = np.linspace(0, 1.5 * e, 20001)
    occupation = 1 / (1 + np.exp((energy - chemical) / thermal))
    norm = trapezoid(occupation, energy)
    assert abs(norm / e_fermi - 1) < 1e-3
    v_squared = 2 * energy / mass

    def condition(v):
        angular_mean = v / (v**2 - v_squared)**1.5
        return speed**2 * trapezoid(occupation * angular_mean,
                                    energy) / norm - 1
    return brentq(condition, 1.8e6, 4e6)


assert abs(kinetic_speed(30.0) / speed_cold - 1) < 1e-3
speed_room = kinetic_speed(temperature)
hot_temperature = 1500.0
speed_hot = kinetic_speed(hot_temperature)

# Nonparabolic band: average the curvature over the occupied disc.
alpha = 0.2
fermi_ev = e_fermi / e


def band(x):
    """Energy in eV at wave number x * k_fermi."""
    return (np.sqrt(1 + 4 * alpha * fermi_ev * x**2) - 1) / (2 * alpha)


def curvature(x, h=1e-3):
    first = (band(x + h) - band(x - h)) / (2 * h)
    second = (band(x + h) - 2 * band(x) + band(x - h)) / h**2
    return x * second + first


inverse_mass = quad(curvature, 0, 1, epsabs=1e-8)[0] / (2 * fermi_ev)
inverse_formula = 1 / np.sqrt(1 + 4 * alpha * fermi_ev)
assert abs(inverse_mass / inverse_formula - 1) < 1e-5
factor_band = np.sqrt(inverse_formula)

# Other neglected effects, from rough typical parameters.
layer_offset = 2e-9
factor_layer = np.sqrt((distance + layer_offset) / distance)
eps_high, f_transverse = 5.3, 17e12
f0 = speed / (4 * gate_length)
eps_at_f0 = eps_high + (eps_rel - eps_high) / (1 - (f0 / f_transverse)**2)
factor_polar = np.sqrt(eps_rel / eps_at_f0)
factor_room = speed_room / speed
combined = (factor_finite_q * factor_room * factor_band
            * factor_layer * factor_polar)
barrier = 1.0 * e
breakdown = 3e8
exit_point = barrier / (e * field)
assert exit_point < distance
tunnel_exponent = 2 * quad(
    lambda u: np.sqrt(2 * mass * barrier * (1 - u)) / hbar * exit_point,
    0, 1)[0]


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def percent(factor):
    return 100 * (factor - 1)


show("Sheet density n", density / 1e4, "cm^-2")
show("Gate distance d", distance * 1e9, "nm")
show("Relative permittivity", eps_rel)
show("Mass / free electron mass", mass_ratio)
show("Absolute permittivity", eps, "F/m", 5)
show("Electron mass", mass, "kg", 5)
show("Speed squared", speed**2, "m^2/s^2", 5)
show("Plasmon speed s", speed, "m/s")
show("Plasmon speed s", speed * 100, "cm/s")
show("Gate swing U", swing, "V")
show("Gate length L", gate_length * 1e9, "nm")
show("Mobility (rough)", mobility * 1e4, "cm2/Vs")
show("Relaxation time tau", tau * 1e12, "ps")
show("Quarter-wave frequency s/(4L)", f0 / 1e12, "THz")
show("omega0 tau", omega0 * tau, "", 3)
show("Damped frequency, formula", omega_damped / (2e12 * np.pi), "THz")
show("Damped frequency, channel matrix", lowest.imag / (2 * np.pi), "THz")
show("Weak-damping decay length 2 s tau", 2 * speed * tau * 1e9, "nm", 3)
show("q d of the mode", q_mode * distance, "", 3)
show("Finite-q change of speed", percent(factor_finite_q), "%", 3)
show("Poisson speed at q d = 0.02", speed_long * 100, "cm/s", 5)
show("Fermi energy", fermi_ev, "eV", 3)
show("Thermal energy at 300 K", kB * temperature / e, "eV", 3)
show("Fermi speed", v_fermi * 100, "cm/s", 3)
show("Kinetic coupling g", coupling, "", 4)
show("Kinetic speed at 0 K", speed_cold * 100, "cm/s")
show("Kinetic change at 0 K", percent(speed_cold / speed), "%", 3)
show("Kinetic change at 300 K", percent(factor_room), "%", 3)
show("Hot electron temperature (rough)", hot_temperature, "K")
show("Kinetic change, hot, fixed mass", percent(speed_hot / speed), "%", 3)
show("Nonparabolicity alpha (rough)", alpha, "1/eV")
show("Nonparabolic change, in-plane only", percent(factor_band), "%", 3)
show("Layer offset (rough)", layer_offset * 1e9, "nm")
show("Layer-offset change, thin sheet", percent(factor_layer), "%", 3)
show("High-frequency permittivity (rough)", eps_high)
show("Transverse phonon frequency (rough)", f_transverse / 1e12, "THz")
show("Relative permittivity at f0", eps_at_f0)
show("Polar-lattice change of speed", percent(factor_polar), "%", 2)
show("Product of speed factors, 300 K", combined, "", 3)
show("Rough corrected mode speed", speed * combined * 100, "cm/s", 3)
show("High-field drift (rough)", drift * 100, "cm/s", 3)
show("Drift / plasmon speed", drift / speed, "", 2)
show("Downstream wave speed, no friction", wave_speeds[1] * 100, "cm/s")
show("Upstream wave speed, no friction", -wave_speeds[0] * 100, "cm/s")
show("(s / light speed in medium)^2",
     eps_rel * (speed / const.c)**2, "", 2)
show("Fringing ratio d/L", distance / gate_length, "", 2)
show("Barrier-field change", field / 1e8, "MV/cm", 3)
show("Breakdown field (rough)", breakdown / 1e8, "MV/cm", 2)
show("Barrier-field change / breakdown", field / breakdown, "", 2)
show("Tunnel barrier (rough)", barrier / e, "eV", 2)
show("Tunnel path at that field", exit_point * 1e9, "nm", 3)
show("Tunnelling exponent", tunnel_exponent, "", 3)
show("Tunnelling factor", np.exp(-tunnel_exponent), "", 2)
print("all good")
```

It prints:

```
Sheet density n: 1e+13 cm^-2
Gate distance d: 25 nm
Relative permittivity: 9
Mass / free electron mass: 0.2
Absolute permittivity: 7.9688e-11 F/m
Electron mass: 1.8219e-31 kg
Speed squared: 4.4203e+12 m^2/s^2
Plasmon speed s: 2.102e+06 m/s
Plasmon speed s: 2.102e+08 cm/s
Gate swing U: 5.026 V
Gate length L: 250 nm
Mobility (rough): 1500 cm2/Vs
Relaxation time tau: 0.1706 ps
Quarter-wave frequency s/(4L): 2.102 THz
omega0 tau: 2.25
Damped frequency, formula: 2.05 THz
Damped frequency, channel matrix: 2.05 THz
Weak-damping decay length 2 s tau: 717 nm
q d of the mode: 0.157
Finite-q change of speed: -7.36 %
Poisson speed at q d = 0.02: 2.0816e+08 cm/s
Fermi energy: 0.12 eV
Thermal energy at 300 K: 0.0259 eV
Fermi speed: 4.59e+07 cm/s
Kinetic coupling g: 41.99
Kinetic speed at 0 K: 2.14e+08 cm/s
Kinetic change at 0 K: 1.78 %
Kinetic change at 300 K: 2.05 %
Hot electron temperature (rough): 1500 K
Kinetic change, hot, fixed mass: 4.98 %
Nonparabolicity alpha (rough): 0.2 1/eV
Nonparabolic change, in-plane only: -2.26 %
Layer offset (rough): 2 nm
Layer-offset change, thin sheet: 3.92 %
High-frequency permittivity (rough): 5.3
Transverse phonon frequency (rough): 17 THz
Relative permittivity at f0: 9.057
Polar-lattice change of speed: -0.32 %
Product of speed factors, 300 K: 0.957
Rough corrected mode speed: 2.01e+08 cm/s
High-field drift (rough): 1.5e+07 cm/s
Drift / plasmon speed: 0.071
Downstream wave speed, no friction: 2.252e+08 cm/s
Upstream wave speed, no friction: 1.952e+08 cm/s
(s / light speed in medium)^2: 0.00044
Fringing ratio d/L: 0.1
Barrier-field change: 2.01 MV/cm
Breakdown field (rough): 3 MV/cm
Barrier-field change / breakdown: 0.67
Tunnel barrier (rough): 1 eV
Tunnel path at that field: 4.97 nm
Tunnelling exponent: 15.2
Tunnelling factor: 2.5e-07
all good
```
